**Minimum supply of a subthreshold CMOS inverter**

The program tests the result that the largest gain is $(e^{V_{DD}/2v}-1)/n$, so that gain above one needs $V_{DD}>2v\ln(1+n)$, where $v=kT/q$, $V_{DD}$ is the supply and $n$ is the slope factor of the subthreshold current. It asserts that transfer curves found by root finding reproduce this gain and limit, also with unequal currents, and reproduce their extended forms for unequal slope factors and drain-induced barrier lowering. It asserts that a loop of two balanced inverters returns to one state at 0.9 times the limit and holds two states at 1.1 times the limit. A charge-sheet silicon transistor, which does not assume the exponential law, is used to test the drain dependence, the slope factor and the inverter limit. The output gives 35.84 mV for $n=1$ at 300 K, and 43.57 mV for the silicon pair with $n=1.323$, from both the formula and the charge-sheet inverter. With barrier lowering, interface traps, a threefold current ratio and 358 K together, the supply for unit gain at the crossing rises to 64.8 mV if the trap charge is taken to follow the surface potential alone. In weak inversion the trap occupancy follows the electron quasi-Fermi level, which also weakens the drain dependence and brings this supply to about 65.0 mV.

## Numerical check

```python
"""Minimum supply of a subthreshold CMOS inverter.

Result under test: the largest gain is (exp(VDD/2v) - 1)/n, with v = kT/q,
so gain above one needs VDD > 2 v ln(1 + n); for n = 1 this is 2 ln2 kT/q.
n     : slope factor, 1/n = v d(ln I)/d(VG); swing S = n v ln 10
sigma : drain-induced barrier lowering (threshold shift per volt of VDS)
r     : ratio of p-channel to n-channel current prefactors
Ideal-inverter functions use voltages in units of v. The charge-sheet
transistor uses volts and centimetres and assumes no exponential current law.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

K_B, Q, H, HBAR = const.k, const.e, const.h, const.hbar
T_ROOM, T_HOT = 300.0, 358.0
V_ROOM, V_HOT = K_B * T_ROOM / Q, K_B * T_HOT / Q


# ---------- inverter with exponential transistors, voltages in kT/q ----------
def output(u, d, n_n=1.0, n_p=1.0, r=1.0, sigma=0.0):
    """Output voltage at input u and supply d, from equality of currents."""
    def imbalance(x):
        log_n = (u + sigma * x) / n_n + np.log(-np.expm1(-x))
        log_p = ((d - u + sigma * (d - x)) / n_p + np.log(r)
                 + np.log(-np.expm1(-(d - x))))
        return log_n - log_p
    return brentq(imbalance, 1e-13, d - 1e-13, xtol=1e-14, rtol=1e-14)


def numeric_gain(u, d, **par):
    h = 2e-4
    return (output(u - h, d, **par) - output(u + h, d, **par)) / (2 * h)


def largest_gain(d, **par):
    best = minimize_scalar(lambda u: -numeric_gain(u, d, **par),
                           bounds=(-2.0, d + 2.0), method="bounded")
    return -best.fun


def numeric_limit(**par):
    return brentq(lambda d: largest_gain(d, **par) - 1, 0.6, 5.0, xtol=1e-8)


def gain_formula(d, n, sigma=0.0):
    return 1 / (n / np.expm1(d / 2) + sigma)


def limit_formula(n, sigma=0.0):
    return 2 * np.log(1 + n / (1 - sigma))


def crossing(d, **par):
    """Voltage at which input and output are equal."""
    return brentq(lambda u: output(u, d, **par) - u, 1e-9, d - 1e-9)


def crossing_limit(**par):
    """Supply at which the gain at the crossing equals one."""
    return brentq(lambda d: numeric_gain(crossing(d, **par), d, **par) - 1,
                  0.8, 8.0, xtol=1e-8)


def latch_levels(d, **par):
    """Levels reached by two inverters in a loop, started near zero."""
    x = 0.05 * d
    for _ in range(300):
        x = output(output(x, d, **par), d, **par)
    return x, output(x, d, **par)


# maximum gain, including cases with unequal devices and barrier lowering
cases = [dict(n_n=1.0, n_p=1.0), dict(n_n=1.5, n_p=1.5),
         dict(n_n=1.2, n_p=1.7), dict(n_n=1.3, n_p=1.3, r=3.0),
         dict(n_n=1.3, n_p=1.3, sigma=0.08)]
gain_error, limit_error = 0.0, 0.0
for par in cases:
    n_mean = 2 / (1 / par["n_n"] + 1 / par["n_p"])
    sig = par.get("sigma", 0.0)
    for d in (1.2, 2.5, 4.0):
        ratio = largest_gain(d, **par) / gain_formula(d, n_mean, sig)
        gain_error = max(gain_error, abs(ratio - 1))
    limit_error = max(limit_error,
                      abs(numeric_limit(**par) - limit_formula(n_mean, sig)))
assert gain_error < 1e-4
assert limit_error < 1e-4

# a current ratio shifts the transfer curve along the input axis
shift = 0.5 * 1.3 * np.log(3.0)
assert abs(output(1.1 + shift, 2.5, n_n=1.3, n_p=1.3, r=3.0)
           - output(1.1, 2.5, n_n=1.3, n_p=1.3)) < 1e-9

# a balanced loop stores a bit only above the limit
for n in (1.0, 1.5):
    low, high = latch_levels(0.9 * limit_formula(n), n_n=n, n_p=n)
    assert abs(high - low) < 1e-6
    low, high = latch_levels(1.1 * limit_formula(n), n_n=n, n_p=n)
    assert high - low > 0.1


# ---------- charge-sheet silicon transistor, volts and centimetres ----------
T_OX = 4e-7            # oxide thickness, cm
DOPING = 5e17          # body doping, cm^-3
NI_300 = 1e10          # intrinsic density at 300 K, cm^-3 (rough)
GAP = 1.12             # band gap, eV (rough)
NC_300 = 2.8e19        # conduction-band density of states, cm^-3 (rough)
MOBILITY = 300.0       # cm^2/Vs (rough)
SIDE = 0.2e-4          # channel length and width, cm
EPS_SI = 11.7 * const.epsilon_0 / 100
EPS_OX = 3.9 * const.epsilon_0 / 100
C_OX = EPS_OX / T_OX
GAMMA = np.sqrt(2 * EPS_SI * Q * DOPING) / C_OX
NODES, WEIGHTS = np.polynomial.legendre.leggauss(16)


def device(temp, trap_ratio=0.0, psi_ref=0.0):
    v = K_B * temp / Q
    ni = (NI_300 * (temp / 300) ** 1.5
          * np.exp(-GAP * Q / (2 * K_B) * (1 / temp - 1 / 300)))
    phi_f = v * np.log(DOPING / ni)
    return dict(v=v, phi_f=phi_f, v_fb=-(GAP / 2 + phi_f),
                trap=trap_ratio, psi_ref=psi_ref)


def surface_potential(vg, channel_v, dev):
    v = dev["v"]

    def mismatch(psi):
        mobile = v * np.exp((psi - 2 * dev["phi_f"] - channel_v) / v)
        return (dev["v_fb"] + psi + GAMMA * np.sqrt(psi - v + mobile)
                + dev["trap"] * (psi - dev["psi_ref"]) - vg)
    return brentq(mismatch, 0.1, 1.4, xtol=1e-15, rtol=1e-14)


def mobile_charge(vg, channel_v, dev):
    v = dev["v"]
    psi = surface_potential(vg, channel_v, dev)
    mobile = v * np.exp((psi - 2 * dev["phi_f"] - channel_v) / v)
    return (C_OX * GAMMA * mobile
            / (np.sqrt(psi - v + mobile) + np.sqrt(psi - v)))


def drain_current(vg, vd, dev):
    """Current for equal channel width and length, in amperes."""
    points = 0.5 * vd * (NODES + 1)
    charge = np.array([mobile_charge(vg, p, dev) for p in points])
    return MOBILITY * 0.5 * vd * np.dot(WEIGHTS, charge)


def slope_factor(vg, dev, vd=0.03):
    h = 1e-3
    slope = np.log(drain_current(vg + h, vd, dev)
                   / drain_current(vg - h, vd, dev)) / (2 * h)
    return 1 / (dev["v"] * slope)


def silicon_output(vin, vdd, dev):
    return brentq(lambda vo: np.log(drain_current(vin, vo, dev)
                                    / drain_current(vdd - vin, vdd - vo, dev)),
                  1e-6, vdd - 1e-6, xtol=1e-14, rtol=1e-13)


def silicon_gain(vdd, dev):
    h = 2e-4
    return (silicon_output(vdd / 2 - h, vdd, dev)
            - silicon_output(vdd / 2 + h, vdd, dev)) / (2 * h)


room = device(T_ROOM)
VG_REF = 0.02
n_si = slope_factor(VG_REF, room)
psi_si = surface_potential(VG_REF, 0.0, room)
c_dep = C_OX * GAMMA / (2 * np.sqrt(psi_si - V_ROOM))
n_cap = 1 + c_dep / C_OX
v_threshold = (room["v_fb"] + 2 * room["phi_f"]
               + GAMMA * np.sqrt(2 * room["phi_f"]))

# slope factor: capacitive divider with the mobile-charge prefactor
n_corrected = n_cap / (1 - V_ROOM / (2 * (psi_si - V_ROOM)))
assert abs(n_si / n_corrected - 1) < 2e-3

# without traps, the drain dependence carries no slope factor
drain_error = 0.0
for vd in (0.01, 0.03, 0.08):
    computed = (drain_current(VG_REF, vd, room)
                / drain_current(VG_REF, 0.2, room))
    law = np.expm1(-vd / V_ROOM) / np.expm1(-0.2 / V_ROOM)
    drain_error = max(drain_error, abs(computed / law - 1))
assert drain_error < 1e-3

# inverter limit and gain from the charge-sheet devices
limit_si = V_ROOM * limit_formula(n_si)
limit_sheet = brentq(lambda s: silicon_gain(s, room) - 1, 0.03, 0.07,
                     xtol=1e-8)
assert abs(limit_sheet - limit_si) < 5e-5
SUPPLY = 0.100
gain_sheet = silicon_gain(SUPPLY, room)
gain_si = gain_formula(SUPPLY / V_ROOM, n_si)
assert abs(gain_sheet / gain_si - 1) < 0.01
low_si, high_si = latch_levels(SUPPLY / V_ROOM, n_n=n_si, n_p=n_si)

# ---------- effects left out of the simple model ----------
SIGMA = 0.05           # V/V (rough)
TRAPS = 1e11           # interface traps, cm^-2 eV^-1 (rough)
RATIO = 1 / 3          # p to n current for equal sizes (rough)
LOAD = 1e-15           # load capacitance, F (rough)
limit_dibl = V_ROOM * limit_formula(n_si, SIGMA)

trap_ratio = Q * TRAPS / C_OX
n_trap = slope_factor(VG_REF, device(T_ROOM, trap_ratio, psi_si))
assert abs((n_trap - n_si) / trap_ratio - 1) < 0.05
limit_trap = V_ROOM * limit_formula(n_trap)

unbalanced = dict(n_n=n_si, n_p=n_si, r=RATIO)
d_unbalanced = crossing_limit(**unbalanced)
low, high = latch_levels(0.9 * d_unbalanced, **unbalanced)
assert abs(high - low) < 1e-6
low, high = latch_levels(1.1 * d_unbalanced, **unbalanced)
assert abs(high - low) > 0.1

hot = device(T_HOT)
n_hot = slope_factor(VG_REF, hot)
limit_hot = V_HOT * limit_formula(n_hot)
psi_hot = surface_potential(VG_REF, 0.0, hot)
n_all = slope_factor(VG_REF, device(T_HOT, trap_ratio, psi_hot))
limit_all = V_HOT * crossing_limit(n_n=n_all, n_p=n_all, r=RATIO, sigma=SIGMA)

noise = np.sqrt(K_B * T_ROOM / LOAD)
i_drain = drain_current(limit_si / 2, limit_si / 2, room)
BARRIER, MASS = 3.1, 0.4          # eV, electron masses (rough)
momentum = np.sqrt(2 * MASS * const.m_e * BARRIER * Q)
t_ox_m, area_m2 = T_OX / 100, (SIDE / 100) ** 2
i_tunnel = ((Q / H) ** 2 * momentum / t_ox_m * limit_si
            * np.exp(-2 * t_ox_m * momentum / HBAR) * area_m2)
LIFETIME = 1e-6                   # s (rough)
depletion_width = EPS_SI / c_dep
i_generation = Q * NI_300 * depletion_width * SIDE ** 2 / (2 * LIFETIME)
field = (VG_REF - room["v_fb"] - psi_si) / T_OX / 1e6
n_surface = DOPING * np.exp((psi_si - 2 * room["phi_f"]) / V_ROOM)

# ---------- printed numbers ----------
mv = 1e3
print(f"kT/q at {T_ROOM:.0f} K: {mv*V_ROOM:.2f} mV")
print(f"ideal limit 2 ln2 kT/q: {mv*V_ROOM*limit_formula(1):.2f} mV")
print(f"ideal limit from transfer curves: {mv*V_ROOM*numeric_limit():.2f} mV")
print(f"largest relative gain error in tests: {gain_error:.1e}")
for n in (1.0, 1.25, 1.5, 2.0):
    print(f"n = {n:.2f}: swing {mv*n*V_ROOM*np.log(10):.1f} mV/decade, "
          f"limit {mv*V_ROOM*limit_formula(n):.1f} mV")
print(f"rise of limit per 0.1 in n, tangent at n = 1: {mv*0.1*V_ROOM:.2f} mV")
print(f"supply for gain 4, n = 1: {mv*2*V_ROOM*np.log(5):.1f} mV")
print(f"oxide thickness: {T_OX*1e7:.1f} nm")
print(f"body doping: {DOPING:.1e} cm^-3")
print(f"oxide capacitance: {C_OX*1e6:.3f} uF/cm2")
print(f"depletion capacitance: {c_dep*1e6:.3f} uF/cm2")
print(f"depletion width: {depletion_width*1e7:.1f} nm")
print(f"surface potential at VG = {mv*VG_REF:.0f} mV: {psi_si:.3f} V")
print(f"threshold voltage: {v_threshold:.3f} V")
print(f"1 + Cd/Cox: {n_cap:.3f}")
print(f"slope factor n from current: {n_si:.3f}")
print(f"swing: {mv*n_si*V_ROOM*np.log(10):.1f} mV/decade")
print(f"largest relative drain-law error: {drain_error:.1e}")
print(f"silicon limit, formula: {mv*limit_si:.2f} mV")
print(f"silicon limit, charge-sheet inverter: {mv*limit_sheet:.2f} mV")
print(f"gain at {mv*SUPPLY:.0f} mV, formula: {gain_si:.2f}")
print(f"gain at {mv*SUPPLY:.0f} mV, charge-sheet: {gain_sheet:.2f}")
print(f"stored low level at {mv*SUPPLY:.0f} mV: {mv*low_si*V_ROOM:.1f} mV")
print(f"stored high level at {mv*SUPPLY:.0f} mV: {mv*high_si*V_ROOM:.1f} mV")
print(f"limit at unchanged n with barrier lowering {mv*SIGMA:.0f} mV/V: "
      f"{mv*limit_dibl:.2f} mV")
print(f"n with traps {TRAPS:.0e} cm^-2 eV^-1: {n_trap:.3f}")
print(f"limit with trap charge tied to surface potential: {mv*limit_trap:.2f} mV")
print(f"n-to-p current ratio: {1/RATIO:.1f}")
print(f"input shift from this ratio, magnitude: "
      f"{mv*0.5*n_si*V_ROOM*abs(np.log(RATIO)):.1f} mV")
print(f"loop limit with this ratio: {mv*V_ROOM*d_unbalanced:.1f} mV")
print(f"n at {T_HOT:.0f} K: {n_hot:.3f}")
print(f"limit at {T_HOT:.0f} K: {mv*limit_hot:.1f} mV")
print(f"loop limit, all four effects, trap charge tied to surface potential: {mv*limit_all:.1f} mV")
print(f"equilibrium rms thermal noise on {LOAD*1e15:.0f} fF: {mv*noise:.2f} mV")
print(f"channel length and width: {SIDE*1e4:.1f} um")
print(f"drain current at the silicon limit: {i_drain:.1e} A")
print(f"gate tunnelling current, estimate: {i_tunnel:.0e} A")
print(f"junction generation current, upper estimate: {i_generation:.0e} A")
print(f"oxide field: {field:.2f} MV/cm")
print(f"surface electrons / band density of states: {n_surface/NC_300:.0e}")
print("every check passed")
```

Printed output:

```
kT/q at 300 K: 25.85 mV
ideal limit 2 ln2 kT/q: 35.84 mV
ideal limit from transfer curves: 35.84 mV
largest relative gain error in tests: 4.1e-07
n = 1.00: swing 59.5 mV/decade, limit 35.8 mV
n = 1.25: swing 74.4 mV/decade, limit 41.9 mV
n = 1.50: swing 89.3 mV/decade, limit 47.4 mV
n = 2.00: swing 119.1 mV/decade, limit 56.8 mV
rise of limit per 0.1 in n, tangent at n = 1: 2.59 mV
supply for gain 4, n = 1: 83.2 mV
oxide thickness: 4.0 nm
body doping: 5.0e+17 cm^-3
oxide capacitance: 0.863 uF/cm2
depletion capacitance: 0.255 uF/cm2
depletion width: 40.6 nm
surface potential at VG = 20 mV: 0.662 V
threshold voltage: 0.350 V
1 + Cd/Cox: 1.296
slope factor n from current: 1.323
swing: 78.7 mV/decade
largest relative drain-law error: 4.2e-06
silicon limit, formula: 43.57 mV
silicon limit, charge-sheet inverter: 43.57 mV
gain at 100 mV, formula: 4.47
gain at 100 mV, charge-sheet: 4.49
stored low level at 100 mV: 1.5 mV
stored high level at 100 mV: 98.5 mV
limit at unchanged n with barrier lowering 50 mV/V: 45.10 mV
n with traps 1e+11 cm^-2 eV^-1: 1.342
limit with trap charge tied to surface potential: 43.99 mV
n-to-p current ratio: 3.0
input shift from this ratio, magnitude: 18.8 mV
loop limit with this ratio: 52.1 mV
n at 358 K: 1.336
limit at 358 K: 52.3 mV
loop limit, all four effects, trap charge tied to surface potential: 64.8 mV
equilibrium rms thermal noise on 1 fF: 2.04 mV
channel length and width: 0.2 um
drain current at the silicon limit: 1.6e-12 A
gate tunnelling current, estimate: 2e-22 A
junction generation current, upper estimate: 1e-18 A
oxide field: 0.94 MV/cm
surface electrons / band density of states: 9e-07
every check passed
```
